# Polar runaway field, its alpha scaling, and the role of umklapp: a program that tests the result

```python
"""Runaway field of an electron coupled to polar phonons, at zero temperature.
Result under test: F1 = max(B/v) = 0.448 m w Delta = 0.633 alpha sqrt(m) w^1.5,
with B the mean energy loss per time, v the speed, w the LO phonon energy,
Delta = 1/eps_inf - 1/eps_0 and alpha = Delta sqrt(m/(2w)).
The stopping field sqrt(m B/tau), tau = momentum relaxation time, is also
followed to high energy with normal and umklapp acoustic scattering.
Hartree atomic units throughout; D = deformation potential, rho = mass density,
c = sound speed, qB = Debye radius of the Brillouin zone.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc

mass, w, eps_inf, eps_0 = 1.0, 0.002, 4.0, 5.0
D, rho, c, cell = 0.2, 600.0, 0.002, 300.0
delta = 1/eps_inf - 1/eps_0
alpha = delta*np.sqrt(mass/(2*w))
F0 = mass*w*delta
qB = (6*np.pi**2/cell)**(1/3)
to_MV_cm = pc['atomic unit of electric field'][0]/1e8
to_eV = pc['Hartree energy in eV'][0]


def polar(E, m=mass, om=w, dl=delta, cap=np.inf):
    """Closed forms: energy loss rate and momentum relaxation rate."""
    p = np.sqrt(2*m*E)
    pf = np.sqrt(p*p - 2*m*om)
    lo = 2*m*om/(p + pf)
    hi = np.minimum(p + pf, cap)
    pref = m*om*dl/p
    log = np.log(hi/lo)
    return om*pref*log, pref/(2*E)*(om*log + (hi**2 - lo**2)/(4*m))


def polar_by_angle(E, m=mass, om=w, dl=delta, cap=np.inf):
    """Golden rule integrated over the direction of the final momentum."""
    p = np.sqrt(2*m*E)
    pf = np.sqrt(p*p - 2*m*om)
    top = min(2.0, (cap**2 - (p - pf)**2)/(2*p*pf))

    def density(y):
        q2 = (p - pf)**2 + 2*p*pf*y
        return m*pf/(2*np.pi)*2*np.pi*om*dl/q2
    rate = quad(density, 0, top, limit=300)[0]
    mom = quad(lambda y: density(y)*(1 - pf*(1 - y)/p), 0, top, limit=300)[0]
    return om*rate, mom


def acoustic(E, umklapp):
    """Quasi-elastic closed forms: energy loss and momentum relaxation."""
    p = np.sqrt(2*mass*E)
    top = np.minimum(2*p, qB)
    k_loss = D**2*mass/(4*np.pi*rho*p)
    k_mom = k_loss/c
    loss = k_loss*top**4/4
    mom = k_mom*top**5/(10*p**2)
    if umklapp:
        big = np.maximum(2*p, qB)
        loss = loss + k_loss*qB**2*(big**2 - qB**2)/2
        mom = mom + k_mom*qB*(big**4 - qB**4)/(8*p**2)
    return loss, mom


def stop_field(E, mode):
    """mode 0: polar, cut at qB; 1: + normal acoustic; 2: + acoustic umklapp."""
    loss, mom = polar(E, cap=qB)
    if mode:
        la, ma = acoustic(E, mode == 2)
        loss, mom = loss + la, mom + ma
    return np.sqrt(mass*loss*mom)


def peak(f, a, b):
    r = minimize_scalar(lambda z: -f(z), bounds=(a, b), method='bounded',
                        options={'xatol': 1e-10*b})
    return r.x, -r.fun


# Coupling strength: relaxation energy of one displaced oscillator
q_test = 3.0
g = np.sqrt(2*np.pi*w*delta/q_test**2)
n = np.arange(120)
scale = w
for factor in (1.0,):
    off = g*np.sqrt(n[1:])
    H = np.diag(w*n) + np.diag(off, 1) + np.diag(off, -1)
    shift = np.linalg.eigvalsh(H)[0]
field_energy_change = -0.5*4*np.pi/q_test**2*delta
# the oscillator must fit into the truncated basis: mean occupation (g/w)^2
assert (g/w)**2 < 60
assert abs(shift/field_energy_change - 1) < 1e-6

# Polar loss and momentum relaxation against angular integration
for E, cap in ((1.5*w, np.inf), (3*w, np.inf), (20*w, np.inf), (0.2, qB)):
    assert np.allclose(polar(E, cap=cap), polar_by_angle(E, cap=cap), rtol=1e-6)
for x in (1.5, 3.0, 20.0):
    t = np.arccosh(np.sqrt(x))
    expected = (2*alpha*w**2*t/np.sqrt(x),
                alpha*w/np.sqrt(x)*(t/x + np.sqrt(1 - 1/x)))
    assert np.allclose(polar_by_angle(x*w), expected, rtol=1e-6)
x_tail = 1e4
tail = polar(x_tail*w)[0]/np.sqrt(2*x_tail*w/mass)/F0
assert abs(tail/(np.log(4*x_tail)/(2*x_tail)) - 1) < 1e-3

# Maxima located from angular integrals, compared with the root conditions
E_B, B_max = peak(lambda E: polar_by_angle(E)[0], 1.01*w, 10*w)
E_1, F1 = peak(lambda E: polar_by_angle(E)[0]/np.sqrt(2*E/mass), 1.01*w, 10*w)
t_B = brentq(lambda t: 1/np.tanh(t) - t, 0.5, 3)
t_1 = brentq(lambda t: 1/np.tanh(t) - 2*t, 0.3, 3)
assert abs(E_B/w - np.cosh(t_B)**2) < 1e-3
assert abs(E_1/w - np.cosh(t_1)**2) < 1e-3
assert abs(F1/F0 - t_1/np.cosh(t_1)**2) < 1e-6
F_literal = B_max/np.sqrt(2*E_B/mass)
E_2, F2 = peak(lambda E: stop_field(E, 0), 1.01*w, 10*w)
assert F_literal < F1 < F2

# Scaling with alpha sqrt(m) w^1.5 over unrelated parameter sets
coef = F1/(alpha*np.sqrt(mass)*w**1.5)
for m_, w_, d_ in ((0.2, 0.001, 0.1), (0.5, 0.003, 0.03), (1.5, 0.0015, 0.02)):
    f_ = peak(lambda E: polar_by_angle(E, m_, w_, d_)[0]/np.sqrt(2*E/m_),
              1.01*w_, 10*w_)[1]
    a_ = d_*np.sqrt(m_/(2*w_))
    assert abs(f_/(a_*np.sqrt(m_)*w_**1.5)/coef - 1) < 1e-5


def peak_with_extra(dl, extra):
    def f(E):
        loss, mom = polar(E, dl=dl)
        return np.sqrt(mass*loss*(mom + extra))
    return peak(f, 1.01*w, 10*w)[1]


def alpha_power(extra):
    return np.log(peak_with_extra(1.1*delta, extra)
                  / peak_with_extra(delta, extra))/np.log(1.1)


power_polar, power_fixed = alpha_power(0.0), alpha_power(20*alpha*w)
assert abs(power_polar - 1) < 1e-6 and 0.5 < power_fixed < 0.56

# Trajectories of an aligned electron, loss from angular Gauss quadrature
nodes, weights = np.polynomial.legendre.leggauss(400)


def path_loss(x):
    if x <= 1:
        return 0.0
    p, pf = np.sqrt(x), np.sqrt(x - 1)
    return pf/(2*p)*np.sum(weights/(x + x - 1 - 2*p*pf*nodes))


def final_x(field, x_start):
    def escaped(s, y):
        return y[0] - 20
    escaped.terminal = True
    r = solve_ivp(lambda s, y: [field/F0 - path_loss(y[0])], (0, 300),
                  [x_start], events=escaped, max_step=1.0, rtol=1e-6)
    return r.y[0, -1]


assert abs(path_loss(3.0)*F0/(polar_by_angle(3*w)[0]/np.sqrt(6*w/mass)) - 1) < 1e-6
assert final_x(0.97*F1, 1.02) < E_1/w
assert final_x(F_literal, 1.02) < E_1/w
assert final_x(1.03*F1, 1.02) > 19.9
x_up = brentq(lambda x: path_loss(x) - 0.5*F1/F0, E_1/w, 20)
assert final_x(0.5*F1, 1.1*x_up) > 19.9
assert final_x(0.5*F1, 0.9*x_up) < E_1/w

# Energy gain under isotropic elastic scattering with constant free path
rng = np.random.default_rng(7)
N, dt, push = 200000, 0.05, 0.05
pz = 2*rng.random(N) - 1
pt2 = 1 - pz**2
for step in range(1, 241):
    pz += push*dt
    speed = np.sqrt(pz**2 + pt2)
    hit = rng.random(N) < 1 - np.exp(-speed*dt)
    v_hit = speed[hit]
    new = v_hit*(2*rng.random(v_hit.size) - 1)
    pz[hit] = new
    pt2[hit] = v_hit**2 - new**2
    if step == 80:
        early = np.mean(pz**2 + pt2)/2
gain_factor = (np.mean(pz**2 + pt2)/2 - early)/(8*push**2)
assert abs(gain_factor - 2/3) < 0.08


# Acoustic formulas against exact emission kinematics
def normal_exact(p):
    top = min(1.0, (qB/2 + mass*c)/p)

    def density(u):
        q = 2*(p*u - mass*c)
        return mass*q/np.pi*D**2*q/(2*rho*c), q
    loss = quad(lambda u: density(u)[0]*c*density(u)[1], mass*c/p, top)[0]
    mom = quad(lambda u: density(u)[0]*density(u)[1]*u/p, mass*c/p, top)[0]
    return loss, mom


for p in (0.2, 0.8):
    # neglected phonon energy enters at relative order several m c / p
    assert np.allclose(acoustic(p*p/(2*mass), False), normal_exact(p), rtol=0.06)
p = 0.8
pf = np.sqrt(p*p - 2*mass*c*qB)
mu_top = (p*p + pf*pf - qB**2)/(2*p*pf)
k = mass*pf/(2*np.pi)*D**2*qB/(2*rho*c)
direct = np.array([k*c*qB*(mu_top + 1),
                   k*quad(lambda u: 1 - pf*u/p, -1, mu_top)[0]])
E = p*p/(2*mass)
added = np.array(acoustic(E, True)) - np.array(acoustic(E, False))
assert np.allclose(added, direct, rtol=0.02)

# High-energy trends and the hot branch
grid = np.linspace(0.06, 1.0, 300)
assert np.all(np.diff(stop_field(grid, 0)) < 0)
assert np.all(np.diff(stop_field(grid, 1)) < 0)
assert np.all(np.diff(stop_field(grid, 2)) > 0)
far = np.array([100.0, 200.0])
tail_power = [np.log2(np.divide(*stop_field(far, j)[::-1])) for j in (1, 2)]
assert tail_power[0] < -0.9 and abs(tail_power[1] - 0.5) < 0.02
E_full, F_full = peak(lambda E: stop_field(E, 2), 1.01*w, 4*w)
assert F_full/F2 < 1.06
dip_grid = np.linspace(E_full, 0.1, 4000)
dip = np.argmin(stop_field(dip_grid, 2))
E_dip, F_dip = dip_grid[dip], stop_field(dip_grid[dip], 2)
assert F_dip < F_full
E_hot = brentq(lambda E: stop_field(E, 2) - F_full, 0.05, 2)


def drift_ratio(E, mode, field):
    mom = polar(E, cap=qB)[1]
    if mode:
        mom += acoustic(E, True)[1]
    return field/mom/np.sqrt(2*mass*E)


print(f"mass m = {mass:.1f} m_e; LO phonon energy = {w:.4f} Ha")
print(f"eps_inf = {eps_inf:.1f}; eps_0 = {eps_0:.1f}; Delta = {delta:.4f}")
print(f"alpha = {alpha:.4f}; F0 = m w Delta = {F0:.4e} a.u.")
print(f"D = {D:.2f} Ha; rho = {rho:.0f} m_e/bohr^3; c = {c:.4f} a.u.")
print(f"cell volume = {cell:.0f} bohr^3; qB = {qB:.4f} 1/bohr")
print(f"energy where 2p = qB: {qB**2/(8*mass):.4f} Ha")
print(f"max loss per time: t = {t_B:.4f}, E/w = {E_B/w:.4f}")
print(f"  B_max = {B_max:.4e} a.u. = {B_max/(alpha*w*w):.4f} alpha w^2")
print(f"max loss per path: t = {t_1:.4f}, E/w = {E_1/w:.4f}")
print(f"B_max/v (too low) = {F_literal:.4e} a.u. = {F_literal/F0:.4f} F0")
print(f"F1 = {F1:.4e} a.u. = {F1/F0:.4f} F0 = {F1*to_MV_cm:.4f} MV/cm")
print(f"F1/(alpha sqrt(m) w^1.5) = {coef:.4f}")
print(f"F2 = {F2:.4e} a.u. = {F2/F0:.4f} F0 = {F2*to_MV_cm:.4f} MV/cm")
print(f"F2 barrier at E/w = {E_2/w:.4f}")
print(f"F2/(alpha sqrt(m) w^1.5) = {F2/(alpha*np.sqrt(mass)*w**1.5):.4f}")
print(f"drift speed / v at F2 barrier = {drift_ratio(E_2, 0, F2):.3f}")
print(f"power of alpha, polar relaxation only = {power_polar:.3f}")
print(f"power of alpha, extra fixed rate 20 alpha w = {power_fixed:.3f}")
print(f"upper crossing at F1/2, aligned: E/w = {x_up:.3f}")
print(f"simulated gain/(F^2 tau/m), constant free path = {gain_factor:.3f}")
print("stopping field in 1e-5 a.u.: polar | + normal acoustic | + umklapp")
for E in (0.004, 0.02, 0.05, 0.1, 0.2, 0.4):
    vals = [stop_field(E, j)*1e5 for j in range(3)]
    print(f"  E = {E:.3f} Ha: {vals[0]:.3f} | {vals[1]:.3f} | {vals[2]:.3f}")
print(f"asymptotic power of E, no umklapp = {tail_power[0]:.3f}")
print(f"asymptotic power of E, with umklapp = {tail_power[1]:.3f}")
print(f"with acoustic umklapp: low-energy peak = {F_full:.4e} a.u. at {E_full:.4f} Ha")
print(f"with acoustic umklapp: minimum = {F_dip:.4e} a.u. at {E_dip:.4f} Ha")
print(f"peak value regained at E = {E_hot:.4f} Ha = {E_hot*to_eV:.2f} eV")
print(f"drift speed / v there = {drift_ratio(E_hot, 2, F_full):.3f}")
B_a, R_a = acoustic(E_hot, True)
B_p, R_p = polar(E_hot, cap=qB)
print(f"acoustic share there: loss {B_a/(B_a+B_p):.3f}, "
      f"momentum relaxation {R_a/(R_a+R_p):.3f}")
print("OK")
```

Running it gives:

```
mass m = 1.0 m_e; LO phonon energy = 0.0020 Ha
eps_inf = 4.0; eps_0 = 5.0; Delta = 0.0500
alpha = 0.7906; F0 = m w Delta = 1.0000e-04 a.u.
D = 0.20 Ha; rho = 600 m_e/bohr^3; c = 0.0020 a.u.
cell volume = 300 bohr^3; qB = 0.5823 1/bohr
energy where 2p = qB: 0.0424 Ha
max loss per time: t = 1.1997, E/w = 3.2767
  B_max = 4.1916e-06 a.u. = 1.3255 alpha w^2
max loss per path: t = 0.7717, E/w = 1.7235
B_max/v (too low) = 3.6612e-05 a.u. = 0.3661 F0
F1 = 4.4774e-05 a.u. = 0.4477 F0 = 0.2302 MV/cm
F1/(alpha sqrt(m) w^1.5) = 0.6332
F2 = 7.1132e-05 a.u. = 0.7113 F0 = 0.3658 MV/cm
F2 barrier at E/w = 2.0367
F2/(alpha sqrt(m) w^1.5) = 1.0060
drift speed / v at F2 barrier = 0.617
power of alpha, polar relaxation only = 1.000
power of alpha, extra fixed rate 20 alpha w = 0.517
upper crossing at F1/2, aligned: E/w = 7.411
simulated gain/(F^2 tau/m), constant free path = 0.705
stopping field in 1e-5 a.u.: polar | + normal acoustic | + umklapp
  E = 0.004 Ha: 7.112 | 7.312 | 7.312
  E = 0.020 Ha: 4.534 | 5.869 | 5.869
  E = 0.050 Ha: 2.909 | 5.349 | 6.306
  E = 0.100 Ha: 1.516 | 2.766 | 7.035
  E = 0.200 Ha: 0.788 | 1.427 | 8.525
  E = 0.400 Ha: 0.408 | 0.735 | 10.902
asymptotic power of E, no umklapp = -0.971
asymptotic power of E, with umklapp = 0.499
with acoustic umklapp: low-energy peak = 7.3232e-05 a.u. at 0.0043 Ha
with acoustic umklapp: minimum = 5.8395e-05 a.u. at 0.0238 Ha
peak value regained at E = 0.1181 Ha = 3.21 eV
drift speed / v there = 0.098
acoustic share there: loss 0.413, momentum relaxation 0.947
OK
```
